\section*{Tunnelling sextet and spin weights of the water dimer}

A water dimer with labelled nuclei can take its equilibrium shape in several ways that no rotation connects. Tunnelling between these \emph{versions} splits each rotational level, and the Pauli principle fixes how many nuclear spin states each component carries. Both effects follow from one group of sixteen operations. At each \textbf{Predict}, work out an answer before reading on.

\subsection*{1. Premises}

Hydrogen nuclei 1 and 2 are bound to oxygen $a$, and 3 and 4 to oxygen $b$. The results hold for a model dimer defined by five premises.

\begin{enumerate}
\item The nuclei move on one non-degenerate, totally symmetric electronic surface, without external fields or spin-dependent forces. The Hamiltonian $H$ commutes with the permutations of identical nuclei and with the inversion $E^*$ of all coordinates through the centre of mass. The angular momentum $J$ and its laboratory projection $M$ are conserved, and states are counted for one value of $M$.
\item The equilibrium structure has the point group $C_s$. One molecule, the \emph{donor}, lies in the mirror plane, with a bound hydrogen directed towards the other oxygen and a free hydrogen directed away from it. The other molecule, the \emph{acceptor}, has its oxygen in the plane and its two hydrogens at mirror-image positions.
\item No covalent bond is broken, so the two hydrogens of a molecule stay with their oxygen.
\item Each version carries one local state, its totally symmetric vibrational ground state multiplied by a given rotational function. These states are orthonormal, and $H$ is diagonalised in the space that they span.
\item The oxygen nuclei are identical and have spin zero. The four hydrogen nuclei are all protons, with spin $S=1/2$, or all deuterons, with $S=1$.
\end{enumerate}

\subsection*{2. The group}

\begin{quote}
\textbf{Predict.} How many permutations of identical nuclei leave both molecules intact? Do they all commute?
\end{quote}

We may exchange the hydrogens of the first molecule, exchange those of the second, and exchange the two molecules as wholes. These three choices give $2\times2\times2=8$ permutations, generated by
\begin{equation}
p=(12),\qquad q=(34),\qquad s=(ab)(13)(24).
\end{equation}
Write $e$ for the identity, and let the rightmost factor of a product act first. Since $s$ carries the pair 1, 2 into the pair 3, 4,
\begin{equation}\label{rel}
p^2=q^2=s^2=e,\qquad pq=qp,\qquad ps=sq,\qquad qs=sp.
\end{equation}
The remaining elements are $pq=(12)(34)$, $spq=(ab)(14)(23)$, $sp=(ab)(1\;4\;2\;3)$ and $sq=(ab)(1\;3\;2\;4)$. The element $sp$ has order four, because $(sp)^2=pq$. Its inverse is $sq$, and $p(sp)p=sq$. An element of order four and an element of order two that inverts it generate the dihedral group $D_4$.

The inversion $E^*$ commutes with every permutation and doubles the group. The permutation-inversion group is therefore
\begin{equation}
G_{16}=D_4\times\{e,E^*\}\cong D_{4h}.
\end{equation}

In a one-dimensional representation, Eq.~\eqref{rel} forces $p$ and $q$ to have the same value $\alpha=\pm1$, while $s$ has an independent value $\varepsilon=\pm1$. That gives four species. A fifth, called $E$, acts on two functions that $s$ exchanges, with $p=\mathrm{diag}(1,-1)$ and $q=\mathrm{diag}(-1,1)$. It is irreducible, since $s$ preserves neither eigenvector of $p$. The squared dimensions add up to $4\times1+4=8$, so the list is complete. The following character table fixes our names for the species.

\begin{center}
\begin{tabular}{c|rrrrr}
 & $e$ & $p,\ q$ & $s,\ spq$ & $sp,\ sq$ & $pq$\\ \hline
$A_1$ & $1$ & $1$ & $1$ & $1$ & $1$\\
$B_1$ & $1$ & $1$ & $-1$ & $-1$ & $1$\\
$A_2$ & $1$ & $-1$ & $-1$ & $1$ & $1$\\
$B_2$ & $1$ & $-1$ & $1$ & $-1$ & $1$\\
$E$ & $2$ & $0$ & $0$ & $0$ & $-2$
\end{tabular}
\end{center}

Thus $(\alpha,\varepsilon)$ is $(+,+)$ for $A_1$, $(+,-)$ for $B_1$, $(-,-)$ for $A_2$ and $(-,+)$ for $B_2$. A superscript gives the parity $\eta=\pm1$, the eigenvalue of $E^*$, and completes the ten species of $G_{16}$.

\subsection*{3. Versions and local states}

In the reference version, let molecule $a$ be the acceptor and let hydrogen 3 be the bound hydrogen of the donor. Put the body axis $z$ along the line from the donor oxygen to the acceptor oxygen, $y$ normal to the mirror plane, and $x$ in that plane.

\begin{quote}
\textbf{Predict.} Which operation of $G_{16}$, other than $e$, turns the reference version into a rotated copy of itself? How many versions does that leave?
\end{quote}

Inversion is the product of the reflection in the mirror plane and a half-turn about $y$. The reflection exchanges the positions of hydrogens 1 and 2, and $p$ exchanges them back. Hence $pE^*$ has the effect of a half-turn about $y$. The structure has no other point symmetry, so the subgroup that preserves the version is $\{e,pE^*\}$, and there are $16/2=8$ versions. A direct count agrees: there are two choices of donor, two of its bound hydrogen, and two placements of the acceptor hydrogens.

Each coset $\{g,gpE^*\}$ contains one pure permutation $g$. We can therefore label the eight local states by the eight permutations,
\begin{equation}
|g\rangle=g|e\rangle,
\end{equation}
where $|e\rangle$ is the local state of the reference version. Choose its rotational function to have a definite sign $\sigma=\pm1$ under the half-turn about $y$. The vibrational factor is symmetric, so
\begin{equation}\label{mirror}
pE^*|e\rangle=\sigma|e\rangle,\qquad E^*|g\rangle=gE^*|e\rangle=\sigma|gp\rangle.
\end{equation}

For $J=0$ the rotational function is constant and $\sigma=+1$. For $J=1$ and $M=0$, the rotational functions are proportional to the components of the three body axes along the laboratory axis $Z$:
\begin{equation}\label{rot}
z_Z=\cos\theta,\qquad x_Z=-\sin\theta\cos\phi,\qquad y_Z=\sin\theta\sin\phi.
\end{equation}
Here $\theta$ is the angle between $z$ and $Z$, and $\phi$ is the angle of rotation about $z$. A factor $\exp(ik\phi)$ carries angular momentum $\hbar k$ about $z$, and we write $K=|k|$. The first function has $K=0$ and the other two have $K=1$. The half-turn keeps $y$ and reverses $x$ and $z$. So $J=1$, $K=1$ supplies two sets of eight states: one built on $y_Z$ with $\sigma=+1$, and one built on $x_Z$ with $\sigma=-1$.

\subsection*{4. The sextet}

\begin{quote}
\textbf{Predict.} Eight states are to be shared among ten species. For $J=0$, can $A_1^-$ occur? Can both $E^+$ and $E^-$ occur?
\end{quote}

The group generates the eight states from one state that spans a one-dimensional representation of $\{e,pE^*\}$. They therefore carry the induced representation, and the Frobenius reciprocity theorem applies. The multiplicity of a species $\Gamma^\eta$ equals the number of times that the local representation occurs in its restriction to the subgroup:
\begin{equation}
m(\Gamma^\eta)=\tfrac12\left[\chi_\Gamma(e)+\sigma\eta\,\chi_\Gamma(p)\right],
\end{equation}
with the characters $\chi_\Gamma$ of the table. For a one-dimensional species this is $(1+\sigma\eta\alpha)/2$, which is one if $\eta=\sigma\alpha$ and zero otherwise. For $E$ the character of $p$ vanishes, so each parity occurs once. The result is
\begin{equation}\label{sextet}
\begin{aligned}
\sigma=+1:&\quad (A_1^+\oplus E^+\oplus B_1^+)\oplus(A_2^-\oplus E^-\oplus B_2^-),\\
\sigma=-1:&\quad (A_1^-\oplus E^-\oplus B_1^-)\oplus(A_2^+\oplus E^+\oplus B_2^+).
\end{aligned}
\end{equation}
The first line applies to $J=0$, where $A_1^-$ is absent and both $E$ species are present. Four single and two doubly degenerate levels make a sextet that holds all eight states. The brackets mark two \emph{triplets}, a grouping that the energies will now justify.

\subsection*{5. The tunnelling Hamiltonian}

Define the matrix elements $t_u=\langle u|H|e\rangle$ for the eight permutations $u$. Because $H$ commutes with $g$, these elements determine the whole matrix:
\begin{equation}
H|g\rangle=gH|e\rangle=\sum_u t_u|gu\rangle,\qquad H=\sum_u t_uR_u.
\end{equation}
The operator $R_u$ is defined by $R_u|g\rangle=|gu\rangle$. It multiplies the label from the right, so it commutes with the permutations, which multiply from the left. The definition also gives $R_uR_v=R_{vu}$.

\begin{quote}
\textbf{Predict.} Use hermiticity and the mirror operation $pE^*$. How many of the eight elements are independent, and can any of them be complex?
\end{quote}

Hermiticity and the unitarity of $u$ give
\begin{equation}
t_u^*=\langle e|Hu|e\rangle=\langle u^{-1}|H|e\rangle=t_{u^{-1}}.
\end{equation}
Equation~\eqref{mirror} gives $pE^*|u\rangle=\sigma|pup\rangle$. Apply this operation to both states in $t_u$. The two factors $\sigma$ cancel, leaving
\begin{equation}
t_u=t_{pup}.
\end{equation}
By Eq.~\eqref{rel}, conjugation with $p$ leaves $e$, $p$, $q$ and $pq$ unchanged, exchanges $s$ with $spq$, and exchanges $sp$ with $sq$. Hence $t_{spq}=t_s$ and $t_{sp}=t_{sq}\equiv t_c$. Since $sp$ and $sq$ are mutually inverse, $t_c$ equals its own complex conjugate. Every other permutation is its own inverse, so its element is real too.

Six real numbers remain. We name them by the change of version that they describe.

\begin{itemize}
\item The diagonal element $t_0\equiv t_e$ is the local energy.
\item \emph{Acceptor switching}, $t_p$, exchanges the two acceptor hydrogens.
\item \emph{Interchange}, $t_s$ and $t_c$, exchanges the roles of donor and acceptor. Each of the two elements leads to two versions.
\item \emph{Bifurcation}, $t_q$ and $t_{pq}$, exchanges the bound and free hydrogens of the donor, without or with an exchange in the acceptor.
\end{itemize}

Collecting the terms, we obtain
\begin{equation}\label{ham}
\begin{aligned}
H={}&t_0+t_pR_p+t_qR_q+t_{pq}R_pR_q\\
&+\left[t_s(1+R_pR_q)+t_c(R_p+R_q)\right]R_s.
\end{aligned}
\end{equation}

\subsection*{6. Diagonalisation}

The operators $R_p$ and $R_q$ commute and square to one, so we begin with their common eigenstates. For $\alpha,\beta=\pm1$ define
\begin{equation}
|\alpha,\beta\rangle=\tfrac12(1+\alpha p)(1+\beta q)|e\rangle.
\end{equation}
These four states have molecule $a$ as the acceptor. The four states $s|\alpha,\beta\rangle$ have molecule $b$ as the acceptor and complete an orthonormal basis. On both $|\alpha,\beta\rangle$ and $s|\alpha,\beta\rangle$, the operator $R_p$ has the eigenvalue $\alpha$ and $R_q$ has the eigenvalue $\beta$. Thus $\alpha$ is the sign under exchange in the acceptor and $\beta$ the sign under exchange in the donor, whichever molecule plays each role.

Equation~\eqref{mirror} says that $E^*=\sigma R_p$ in this space. The parity is therefore
\begin{equation}\label{parity}
\eta=\sigma\alpha.
\end{equation}

\begin{quote}
\textbf{Predict.} Interchange turns the acceptor into the donor. What does $R_s$ do to the pair $(\alpha,\beta)$? If parity is conserved, can interchange act on a state with $\alpha\ne\beta$?
\end{quote}

Move $s$ to the left with Eq.~\eqref{rel}:
\begin{equation}
R_s|\alpha,\beta\rangle=\tfrac12(1+\alpha p)(1+\beta q)s|e\rangle
=\tfrac12s(1+\alpha q)(1+\beta p)|e\rangle=s|\beta,\alpha\rangle.
\end{equation}
The two signs are exchanged. For $\alpha\ne\beta$ this would reverse the parity, so the coupling must vanish. Inserting the result in Eq.~\eqref{ham} shows how:
\begin{equation}\label{action}
\begin{aligned}
H|\alpha,\beta\rangle={}&(t_0+\alpha t_p+\beta t_q+\alpha\beta t_{pq})|\alpha,\beta\rangle\\
&+\left[t_s(1+\alpha\beta)+t_c(\alpha+\beta)\right]s|\beta,\alpha\rangle.
\end{aligned}
\end{equation}
For $\beta=-\alpha$, the two contributions to each interchange term cancel. Multiplying Eq.~\eqref{action} by $s$ gives the action of $H$ on the other four states.

\emph{Equal signs.} For $\beta=\alpha$, the states $|\alpha,\alpha\rangle$ and $s|\alpha,\alpha\rangle$ have the same diagonal element and are coupled by $2(t_s+\alpha t_c)$. The eigenstates are $(1+\varepsilon s)|\alpha,\alpha\rangle/\sqrt2$. They have the value $\alpha$ under $p$ and $q$ and the value $\varepsilon$ under $s$, so they are the four one-dimensional species. Their energies are
\begin{equation}\label{wab}
W(\alpha,\varepsilon)=t_0+\alpha(t_p+t_q)+t_{pq}+2\varepsilon(t_s+\alpha t_c).
\end{equation}

\emph{Opposite signs.} For $\beta=-\alpha$, the states $|\alpha,-\alpha\rangle$ and $s|\alpha,-\alpha\rangle$ are already eigenstates, with the common energy
\begin{equation}\label{we}
W_E(\alpha)=t_0+\alpha(t_p-t_q)-t_{pq}.
\end{equation}
The permutation $s$ exchanges them. On the first, $p$ has the value $\alpha$ and $q$ the value $-\alpha$; on the second these values are reversed, because $ps=sq$. The pair therefore spans $E$, with the parity of Eq.~\eqref{parity}.

Written out for $\sigma=+1$, which includes $J=0$, the sextet is
\begin{equation}\label{levels}
\begin{aligned}
W(A_1^+)&=t_0+t_p+t_q+t_{pq}+2(t_s+t_c),\\
W(E^+)&=t_0+t_p-t_q-t_{pq},\\
W(B_1^+)&=t_0+t_p+t_q+t_{pq}-2(t_s+t_c),\\
W(A_2^-)&=t_0-t_p-t_q+t_{pq}-2(t_s-t_c),\\
W(E^-)&=t_0-t_p+t_q-t_{pq},\\
W(B_2^-)&=t_0-t_p-t_q+t_{pq}+2(t_s-t_c).
\end{aligned}
\end{equation}
For $\sigma=-1$ the same formulas hold with every parity reversed and with the elements that belong to that rotational function. The species agree with Eq.~\eqref{sextet}, and the two triplets are the states with $\alpha=+1$ and $\alpha=-1$.

\subsection*{7. What each motion does}

\begin{quote}
\textbf{Predict.} Start with all tunnelling elements equal to zero. Turn on acceptor switching, then interchange, then bifurcation. How many distinct levels are there at each stage, and where does $E$ lie within its triplet?
\end{quote}

Acceptor switching alone gives two fourfold levels at $t_0\pm t_p$. To follow them further, define the centre of a triplet as the mean over its four states, counting $E$ twice. Equations~\eqref{wab} and \eqref{we} give $C_\alpha=t_0+\alpha t_p$, whatever the other elements are. \emph{Acceptor switching separates the triplets} by
\begin{equation}\label{acc}
\Delta=C_--C_+=-2t_p.
\end{equation}
We call the order normal when $\Delta>0$, so that the triplet containing $A_1$ and $B_1$ has the lower centre, and reversed when $\Delta<0$.

Interchange moves the $A$ and $B$ levels of a triplet by opposite amounts and leaves $E$ midway between them, giving six levels in general. \emph{Interchange spreads each triplet} by
\begin{equation}\label{inter}
\begin{aligned}
D_1&=W(B_1)-W(A_1)=-4(t_s+t_c),\\
D_2&=W(B_2)-W(A_2)=4(t_s-t_c).
\end{aligned}
\end{equation}
In both triplets $A$ lies below $B$ when $t_c<-|t_s|$.

Bifurcation enters none of these differences. It cannot split an $E$ level, whose degeneracy follows from the group. \emph{Bifurcation shifts $E$ against $A$ and $B$}, displacing it from their midpoint by
\begin{equation}\label{bif}
\delta_\alpha=W_E(\alpha)-\tfrac12\left[W(\alpha,+1)+W(\alpha,-1)\right]=-2(t_{pq}+\alpha t_q).
\end{equation}
The five intervals $\Delta$, $D_1$, $D_2$, $\delta_+$ and $\delta_-$ determine the five tunnelling elements, by sums and differences of these equations.

\subsection*{8. Spin weights}

The weight $w$ of a level is the number of independent products of its spatial functions with nuclear spin functions, or combinations of such products, that satisfy the Pauli principle.

\begin{quote}
\textbf{Predict.} What sign must the complete state take under $p$, and what sign under $s$? Does either answer change when protons are replaced by deuterons?
\end{quote}

The operations $p$ and $q$ each exchange one pair of hydrogen nuclei, so the required sign is $(-1)^{2S}$: minus for protons and plus for deuterons. The operation $s$ exchanges two pairs of hydrogen nuclei and one pair of spinless bosons, so its sign is plus in both cases. The Pauli principle puts no condition on $E^*$, and the weights are therefore independent of parity.

With $n=2S+1$, one molecule has $n^2$ spin functions. Of these, $n(n+1)/2$ are symmetric and $n(n-1)/2$ antisymmetric under the exchange of its hydrogens. Let $N_+$ be the number that may accompany a spatial function even under this exchange, and $N_-$ the number that may accompany an odd one. For protons an even spatial function needs an antisymmetric spin function, and for deuterons a symmetric one. Hence
\begin{equation}
(N_+,N_-)=(1,3)\ \text{for H$_2$O},\qquad (N_+,N_-)=(6,3)\ \text{for D$_2$O}.
\end{equation}

\begin{quote}
\textbf{Predict.} One species of $(\mathrm{H_2O})_2$ has no allowed spin partner. Which is it?
\end{quote}

In a one-dimensional species, both molecules draw their spin functions from the same set of $N_\alpha$. The $N_\alpha^2$ products divide into $N_\alpha(N_\alpha+1)/2$ combinations that are even under $s$ and $N_\alpha(N_\alpha-1)/2$ that are odd. The complete state must be even under $s$, so the spin function needs the same sign $\varepsilon$ as the spatial function:
\begin{equation}\label{w1}
w(\alpha,\varepsilon)=\tfrac12N_\alpha(N_\alpha+\varepsilon).
\end{equation}
For $B_1$ with protons, each molecule has a single spin function available. The product of this function with itself cannot be odd under $s$, so the weight is zero.

In an $E$ level, let $\psi$ be the spatial function that is even under $p$ and odd under $q$. A complete state has the form $\psi\,\xi+(s\psi)\,\xi'$, with spin functions $\xi$ and $\xi'$. The conditions on $p$ and $q$ leave $N_+N_-$ choices for $\xi$. The condition on $s$ then fixes $\xi'=s\xi$, so
\begin{equation}\label{w2}
w(E)=N_+N_-.
\end{equation}
Both spatial functions have been used in this count, and no further factor of two is applied. Equations~\eqref{w1} and \eqref{w2} give the weights:

\begin{center}
\begin{tabular}{l|ccccc}
 & $A_1^\pm$ & $B_1^\pm$ & $A_2^\pm$ & $B_2^\pm$ & $E^\pm$\\ \hline
$(\mathrm{H_2O})_2$ & 1 & 0 & 3 & 6 & 3\\
$(\mathrm{D_2O})_2$ & 21 & 15 & 3 & 6 & 18
\end{tabular}
\end{center}

A sextet contains each one-dimensional species once and two $E$ levels. Its weights therefore add up to
\begin{equation}
N_+^2+N_-^2+2N_+N_-=(N_++N_-)^2=n^4,
\end{equation}
which is $2^4$ for protons and $3^4$ for deuterons. Tunnelling distributes over six levels the same number of spin states that a single rigid version has.

\subsection*{9. Why the order can reverse at $K=1$}

The group does not fix the sign of $t_p$. To find its dependence on $K$, we add a model of the switching motion. Let the two molecules turn as rigid rotors about $z$, with moments of inertia $I_A$ for the acceptor and $I_D$ for the donor, and with the twofold axis of the acceptor along $z$. Let $\phi$ be the azimuth of the donor and $\phi+\gamma$ that of the acceptor, with $\gamma=0$ in the reference version. The potential $V(\gamma)$ is even, has period $\pi$, and has its minima at multiples of $\pi$. The operation $p$ is the shift $\gamma\to\gamma+\pi$.

\begin{quote}
\textbf{Predict.} The acceptor can reach the switched version by turning through $+\pi$ or through $-\pi$. Do the two amplitudes still add in phase when the dimer has angular momentum about $z$?
\end{quote}

For a state proportional to $\exp(ik\phi)$, the acceptor has angular momentum $P=-i\hbar\,\partial/\partial\gamma$ and the donor has the remainder $\hbar k-P$. Completing the square gives
\begin{equation}
\begin{aligned}
H_k&=\frac{P^2}{2I_A}+\frac{(\hbar k-P)^2}{2I_D}+V(\gamma)\\
&=\frac{(P-\rho\hbar k)^2}{2I_r}+V(\gamma)+\frac{\hbar^2k^2}{2(I_A+I_D)},
\end{aligned}
\end{equation}
where
\begin{equation}
\rho=\frac{I_A}{I_A+I_D},\qquad I_r=\frac{I_AI_D}{I_A+I_D}.
\end{equation}
The last term of $H_k$ is a constant, which we absorb in $t_0$.

Unroll the angle $\gamma$ onto a line. For $k=0$, let $v(\gamma)$ be the real, even local function of the well at zero, orthonormal to its translates by multiples of $\pi$. We assume that neighbouring wells are coupled by a negative element
\begin{equation}
\tau=\int v(\gamma\mp\pi)\,H_0\,v(\gamma)\,d\gamma
\end{equation}
and that more distant wells are uncoupled. For general $k$, take the local function $f(\gamma)=\exp(i\rho k\gamma)\,v(\gamma)$. Its phase removes the shift of the momentum, since $(P-\rho\hbar k)f=\exp(i\rho k\gamma)\,Pv$. Thus $H_k$ acts on $f$ as $H_0$ acts on $v$.

On the circle, the wells at $+\pi$ and $-\pi$ are the same switched version, so their contributions add:
\begin{equation}
t_p=\sum_{m=\pm1}\int f^*(\gamma-m\pi)\,H_k\,f(\gamma)\,d\gamma
=\tau\sum_{m=\pm1}\exp(im\pi\rho k)=2\tau\cos(\pi\rho k).
\end{equation}
This is even in $k$, and the rotor Hamiltonian conserves $k$. The two real $K=1$ combinations, which reduce at $\gamma=0$ to $x_Z$ and $y_Z$ of Eq.~\eqref{rot}, therefore share the same $t_p$. With Eq.~\eqref{acc},
\begin{equation}\label{cos}
t_p(K)=t_p(0)\cos(\pi\rho K),\qquad \Delta(K)=\Delta(0)\cos(\pi\rho K).
\end{equation}
The two paths differ in phase by $2\pi\rho K$. The order is normal at $K=0$, because $\Delta(0)=-4\tau>0$. Since $0<\rho<1$, it is reversed at $K=1$ if and only if $\rho>1/2$, that is, if the acceptor has the larger moment of inertia about $z$.

\subsection*{10. Illustration: $(\mathrm{H_2O})_2$ with $J=1$, $K=1$}

All tunnelling parameters here are assumed, and the energies are those of the model. We quote them as frequencies, dividing by Planck's constant $h$.

Take $\rho=0.6$ and $t_p(0)/h=-70$ GHz. For both $K=1$ functions assume the same $t_0$, chosen as the zero of energy, and the bifurcation elements $t_q/h=-0.1$ GHz and $t_{pq}/h=-0.4$ GHz. Interchange reverses the direction from donor to acceptor. We model this reversal as the half-turn about $y$, which multiplies the rotational function by $\sigma$, and assume $t_s/h=\sigma\times(-0.5)$ GHz and $t_c/h=\sigma\times(-4)$ GHz.

By premise 4, the sets with $\sigma=+1$ and $\sigma=-1$ are diagonalised separately. For the $A$ and $B$ levels, symmetry already forbids a coupling between the sets, since the eight species in Eq.~\eqref{sextet} are all different. For $E^+$ and $E^-$, which occur in both sets, the absence of coupling is an assumption.

\begin{quote}
\textbf{Predict.} Which species lies lowest in each set? How many of the twelve levels have allowed spin states?
\end{quote}

Equation~\eqref{cos} gives $t_p(1)/h=21.63$ GHz. The acceptor splitting changes from $\Delta(0)/h=140.0$ GHz to $\Delta(1)/h=-43.3$ GHz, so the order is reversed. For $\sigma=+1$, Eq.~\eqref{inter} gives $D_1/h=18.0$ GHz and $D_2/h=14.0$ GHz, and both change sign for $\sigma=-1$. In both sets, Eq.~\eqref{bif} gives $\delta_+/h=1.0$ GHz and $\delta_-/h=0.6$ GHz.

The energies follow from Eq.~\eqref{levels}. Changing $\sigma$ reverses the parities and, through the signs of $t_s$ and $t_c$, exchanges $A$ with $B$ within each triplet. In descending order the levels are:

\begin{center}
\begin{tabular}{r|c|cc|cc}
$W/h$ (GHz) & $\alpha$ & $\sigma=+1$ & $w$ & $\sigma=-1$ & $w$\\ \hline
$30.13$ & $+1$ & $B_1^+$ & 0 & $A_1^-$ & 1\\
$22.13$ & $+1$ & $E^+$ & 3 & $E^-$ & 3\\
$12.13$ & $+1$ & $A_1^+$ & 1 & $B_1^-$ & 0\\ \hline
$-14.93$ & $-1$ & $B_2^-$ & 6 & $A_2^+$ & 3\\
$-21.33$ & $-1$ & $E^-$ & 3 & $E^+$ & 3\\
$-28.93$ & $-1$ & $A_2^-$ & 3 & $B_2^+$ & 6
\end{tabular}
\end{center}

The lowest levels are $A_2^-$ and $B_2^+$. The two $B_1$ levels have weight zero, so ten of the twelve levels have allowed states. In each set the lower triplet carries $3+3+6=12$ of the 16 spin states, and the upper triplet carries $1+3+0=4$. The reversal at $K=1$ thus puts three quarters of the states in the lower triplet, where the normal order puts one quarter.